**Charge and energy at a right-angled conductor edge: finite-element test**

At a sharp right-angled convex edge in a uniform dielectric, the surface charge density diverges as $r^{-1/3}$, while the charge and field energy near the edge stay finite. Here $r$ is the distance from the edge, $u$ is the potential drop from the wire, and $a_n$ are the coefficients in $u=\sum_n a_n r^{2n/3}\sin(2n\theta/3)$, with $\theta$ measured through the dielectric from the side face. The program solves Laplace's equation for a rectangular wire in a grounded box without assuming any exponent. It asserts the exponent and amplitude of the surface charge, the series for charge and energy within 5 nm, and mesh convergence of the capacitance. It also asserts the exponent for two dielectrics and the peak field on an isolated edge whose rounding keeps the field constant along the curve, the latter by numerical differentiation of a conformal map. The output shows a fitted exponent of −0.3332 and a capacitance of 182.6 aF/µm. Making the smallest cell 100 times smaller raises the field nearest the edge by a factor 4.640 and changes the capacitance by a relative 2 × 10⁻⁶.

## Check in Python

```python
# RESULT UNDER TEST: at a sharp right-angled convex edge of a conductor in a
# uniform dielectric, the surface charge density diverges as r**(-1/3), while
# the charge and the field energy near the edge (per unit length) are finite.
#
# Symbols: r distance from the edge; theta angle through the dielectric, from
# 0 (side face) to 3*pi/2 (top face); u = V - phi, potential drop from the wire;
# u = sum_n a_n r**(2n/3) sin(2n theta/3); eps permittivity of the dielectric.
# The reference is a bilinear finite-element solution on a quarter of a
# rectangular wire in a grounded box. It contains no corner exponent.
# Lengths are in nm; the wire potential is 1 in the solver, scaled afterwards.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.interpolate import RegularGridInterpolator
from scipy import constants as const

width, height = 20.0, 40.0          # wire cross-section, nm
gap_side, gap_vert = 20.0, 30.0     # distances to the grounded box, nm
voltage, k_low, k_cap = 0.7, 2.7, 5.0
round_len = 2.0                     # length of each face lost to rounding, nm
breakdown = 5.0                     # rough breakdown field, MV/cm
fermi_ev = 7.0                      # rough Fermi energy of the wire metal, eV
xc, yc = width / 2, height / 2      # position of the edge
MV_CM = 10.0                        # 1 V/nm = 10 MV/cm


def distances(length, b, step):
    """Distances from the edge, graded: cells grow in proportion to b + r."""
    top = np.log1p(length / b)
    return b * np.expm1(np.linspace(0, top, int(np.ceil(top / step)) + 1))


def matrices_1d(nodes, weight):
    """Stiffness and mass matrices of linear elements with a cell weight."""
    h = np.diff(nodes)
    out = []
    for diag, off in ((weight / h, -weight / h),
                      (weight * h / 3, weight * h / 6)):
        main = np.zeros(len(nodes))
        main[:-1] += diag
        main[1:] += diag
        out.append(sp.diags([off, main, off], [-1, 0, 1]))
    return out


class Solution:
    """Potential and nodal surface charges; eps_ratio applies above the top-face plane."""

    def __init__(self, b, step, eps_ratio=1.0):
        left, right = distances(xc, b, step), distances(gap_side, b, step)
        down, up = distances(yc, b, step), distances(gap_vert, b, step)
        self.x = np.concatenate([xc - left[::-1], xc + right[1:]])
        self.y = np.concatenate([yc - down[::-1], yc + up[1:]])
        self.ic, self.jc = len(left) - 1, len(down) - 1
        self.eps_ratio = eps_ratio
        nx, ny = len(self.x), len(self.y)
        weight_y = np.where(np.arange(ny - 1) >= self.jc, eps_ratio, 1.0)
        kx, mx = matrices_1d(self.x, np.ones(nx - 1))
        ky, my = matrices_1d(self.y, weight_y)
        stiff = (sp.kron(kx, my) + sp.kron(mx, ky)).tocsr()
        wire = np.zeros((nx, ny), bool)
        wire[:self.ic + 1, :self.jc + 1] = True
        ground = np.zeros((nx, ny), bool)
        ground[-1, :] = True
        ground[:, -1] = True
        free = np.flatnonzero(~(wire | ground).ravel())
        phi = wire.ravel().astype(float)
        rhs = -(stiff @ phi)[free]
        lu = splu(stiff[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
        phi[free] = lu.solve(rhs)
        self.charge = (stiff @ phi).reshape(nx, ny)
        self.u = 1.0 - phi.reshape(nx, ny)
        # whole wire: capacitance per length divided by eps of the low-k
        self.cap = 4 * self.charge[wire].sum()

    def face(self, name):
        """Distance from the edge and nodal charge along one face."""
        if name == "top":
            return xc - self.x[self.ic::-1], self.charge[self.ic::-1, self.jc]
        return yc - self.y[self.jc::-1], self.charge[self.ic, self.jc::-1]

    def face_nodes(self, name):
        """Normal field at the centroids of the nodal hat functions."""
        r, q = self.face(name)
        field = q[1:-1] / ((r[2:] - r[:-2]) / 2)
        if name == "top":
            field = field / self.eps_ratio
        return (r[2:] + r[1:-1] + r[:-2]) / 3, field

    def field(self, name, r):
        rr, field = self.face_nodes(name)
        return np.exp(np.interp(np.log(r), np.log(rr), np.log(field)))

    def mean_field(self, r):
        """Geometric mean of both faces: cancels the next term to first order."""
        return np.sqrt(self.field("top", r) * self.field("side", r))

    def exponent(self, r1, r2):
        return np.log(self.mean_field(r2) / self.mean_field(r1)) / np.log(r2 / r1)

    def charge_within(self, s):
        """Charge on both faces out to distance s (divided by eps)."""
        total = self.charge[self.ic, self.jc]
        for name in ("top", "side"):
            r, q = self.face(name)
            total += np.interp(s, (r[1:-1] + r[2:]) / 2, np.cumsum(q[1:-1]))
        return total

    def coefficient(self, n, radius):
        """a_n by projection of the computed potential on an arc."""
        m = 6000
        theta = (np.arange(m) + 0.5) * 1.5 * np.pi / m
        points = np.column_stack([xc + radius * np.sin(theta),
                                  yc - radius * np.cos(theta)])
        u = RegularGridInterpolator((self.x, self.y), self.u)(points)
        integral = np.sum(u * np.sin(2 * n * theta / 3)) * 1.5 * np.pi / m
        return 4 / (3 * np.pi) * radius**(-2 * n / 3) * integral

    def energy_within(self, s):
        """Field energy for r < s (divided by eps), by polar quadrature."""
        u, hx, hy = self.u, np.diff(self.x), np.diff(self.y)
        gx = (u[1:, 1:] + u[1:, :-1] - u[:-1, 1:] - u[:-1, :-1]) / (2 * hx[:, None])
        gy = (u[1:, 1:] + u[:-1, 1:] - u[1:, :-1] - u[:-1, :-1]) / (2 * hy[None, :])
        density = (gx**2 + gy**2) / 2
        m_p, m_t = 600, 1200
        p = (np.arange(m_p) + 0.5) / m_p * s**(4 / 3)   # p = r**(4/3)
        r = (p**0.75)[:, None]
        theta = ((np.arange(m_t) + 0.5) / m_t * 1.5 * np.pi)[None, :]
        i = np.searchsorted(self.x, xc + r * np.sin(theta)) - 1
        j = np.searchsorted(self.y, yc - r * np.cos(theta)) - 1
        area = 0.75 * r**(2 / 3) * s**(4 / 3) / m_p * 1.5 * np.pi / m_t
        return np.sum(density[i, j] * area)


coarse = Solution(1e-3, 0.12)
fine = Solution(1e-3, 0.06)
blunt = Solution(1e-1, 0.06)
capped = Solution(1e-3, 0.06, k_cap / k_low)

# Exponent and amplitude of the surface charge
slope = fine.exponent(0.005, 0.05)
assert abs(slope + 1 / 3) < 3e-3
a = {n: fine.coefficient(n, 8.0) for n in range(1, 6)}
a1_small_arc = fine.coefficient(1, 2.0)
assert a[1] > 0 and abs(a1_small_arc / a[1] - 1) < 3e-3
assert abs(fine.mean_field(0.02) / (2 / 3 * a[1] * 0.02**(-1 / 3)) - 1) < 5e-3

# Each face separately at 2 nm, with the sign pattern of the series
r_test = 2.0
for name, sign in (("side", 1), ("top", -1)):
    series = sum(sign**(n + 1) * 2 * n / 3 * a[n] * r_test**(2 * n / 3 - 1)
                 for n in a)
    assert abs(fine.field(name, r_test) / series - 1) < 1e-2

# Finite charge and finite energy near the edge
s_test = 5.0
q_fem = fine.charge_within(s_test)
q_series = 2 * sum(a[n] * s_test**(2 * n / 3) for n in (1, 3, 5))
assert abs(q_fem / q_series - 1) < 5e-3
w_fem = fine.energy_within(s_test)
w_series = np.pi / 4 * sum(n * a[n]**2 * s_test**(4 * n / 3) for n in a)
assert abs(w_fem / w_series - 1) < 1e-2

# Mesh convergence; finer cells raise the edge field but not the capacitance
mesh_shift = fine.cap / coarse.cap - 1
assert abs(mesh_shift) < 2e-3


def nearest_field(sol):
    return np.sqrt(sol.face_nodes("top")[1][0] * sol.face_nodes("side")[1][0])


growth = nearest_field(fine) / nearest_field(blunt)
blunt_shift = fine.cap / blunt.cap - 1
assert abs(growth / 100**(1 / 3) - 1) < 2e-2
assert abs(blunt_shift) < 1e-3

# Second dielectric above the plane of the top face changes the exponent
cap_formula = 2 / np.pi * np.arctan(np.sqrt(1 + 2 * k_low / k_cap)) - 1
cap_slope = capped.exponent(0.005, 0.05)
assert abs(cap_slope - cap_formula) < 3e-3


# Rounded edge: conformal map of the upper half-plane, with A = 1 and u = Im(zeta)
def edge_map(zeta):
    zeta = np.asarray(zeta, complex)
    return 2 / 3 * ((zeta - 1)**1.5 + (zeta + 1)**1.5)


line = np.linspace(-6, 6, 24001)
z_line = edge_map(line)
field_line = np.diff(line) / np.abs(np.diff(z_line))
middle = (line[1:] + line[:-1]) / 2
arc_field = field_line[np.abs(middle) < 0.99]
t_map = edge_map(1.0).real
a1_map = 1e4 / abs(edge_map(1e4j))**(2 / 3)
peak_factor = 4 / 3 * 2**(-1 / 3)
assert np.max(np.abs(z_line[line > 1.001].imag)) < 1e-9
assert np.max(np.abs(z_line[line < -1.001].real)) < 1e-9
assert np.ptp(arc_field) < 1e-5 * arc_field.mean()
assert abs(field_line.max() / (peak_factor * a1_map * t_map**(-1 / 3)) - 1) < 1e-4

# Worked example in engineering units
eps = k_low * const.epsilon_0                  # F/m
cap_af = fine.cap * eps * 1e12                 # aF/um
plates_af = (2 * height / gap_side + 2 * width / gap_vert) * eps * 1e12
a1_v = a[1] * voltage                          # V/nm^(2/3)
sigma_unit = eps * 1e8 * 1e2                   # uC/cm^2 per MV/cm
peak = peak_factor * a1_v * round_len**(-1 / 3) * MV_CM
r_break = (2 / 3 * a1_v * MV_CM / breakdown)**3
n_el = (2 * const.m_e * fermi_ev * const.e)**1.5 / (3 * np.pi**2 * const.hbar**3)
screen = np.sqrt(2 * const.epsilon_0 * fermi_ev / (3 * n_el * const.e)) * 1e9

print(f"wire width, height: {width:.0f}, {height:.0f} nm")
print(f"side gap, vertical gap: {gap_side:.0f}, {gap_vert:.0f} nm")
print(f"wire voltage: {voltage} V; relative permittivity: {k_low}")
print(f"capacitance per length: {cap_af:.1f} aF/um")
print(f"  relative shift on halving the mesh step: {mesh_shift:.1e}")
print(f"  facing-plates estimate without corners: {plates_af:.1f} aF/um")
print(f"charge per length: {cap_af * voltage:.1f} aC/um")
print(f"field energy per length: {cap_af * voltage**2 / 2:.1f} aJ/um")
print(f"fitted charge exponent, 0.005 to 0.05 nm: {slope:.4f}")
print(f"a1 from arc of 8 nm: {a1_v:.5f} V/nm^(2/3)")
print(f"a1 from arc of 2 nm: {a1_small_arc * voltage:.5f} V/nm^(2/3)")
print(f"a2: {a[2] * voltage:.3e} V/nm^(4/3)")
print(f"a3: {a[3] * voltage:.3e} V/nm^2")
print("surface field in MV/cm: side face, top face, leading term")
for r in (0.01, 0.1, 1.0, 5.0):
    lead = 2 / 3 * a1_v * r**(-1 / 3) * MV_CM
    side = fine.field("side", r) * voltage * MV_CM
    top_f = fine.field("top", r) * voltage * MV_CM
    print(f"  r = {r:5.2f} nm: {side:.3f}, {top_f:.3f}, {lead:.3f}")
print(f"side-gap plate field: {voltage / gap_side * MV_CM:.3f} MV/cm")
sigma_1 = 2 / 3 * a1_v * MV_CM * sigma_unit
print(f"leading charge density at 1 nm: {sigma_1:.4f} uC/cm2")
print(f"charge/eps within 5 nm, elements: {q_fem * voltage:.4f} V")
print(f"charge/eps within 5 nm, series: {q_series * voltage:.4f} V")
print(f"energy/eps within 5 nm, elements: {w_fem * voltage**2:.5f} V^2")
print(f"energy/eps within 5 nm, series: {w_series * voltage**2:.5f} V^2")
q_share = 4 * fine.charge_within(1.0) / fine.cap
w_share = 4 * fine.energy_within(1.0) / (fine.cap / 2)
print(f"charge share within 1 nm of the 4 edges: {100 * q_share:.2f} %")
print(f"perimeter share of those strips: {800 / (2 * (width + height)):.2f} %")
print(f"energy share within 1 nm of the 4 edges: {100 * w_share:.2f} %")
print("smallest cell made 100 times smaller:")
print(f"  field nearest the edge grows by factor: {growth:.3f}")
print(f"  cube root of 100: {100**(1 / 3):.3f}")
print(f"  relative capacitance change: {blunt_shift:.1e}")
print(f"rounding length t: {round_len:.1f} nm")
print(f"  peak-field factor: {peak_factor:.4f}")
print(f"  leading-order peak field, constant-field rounding: {peak:.3f} MV/cm")
second = 2 * abs(a[2]) / a[1] * round_len**(2 / 3)
print(f"  second/first field term at r = t: {100 * second:.1f} %")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"  ideal field reaches it at r = {r_break:.5f} nm")
print(f"rough metal Fermi energy: {fermi_ev:.1f} eV")
print(f"  Thomas-Fermi screening length: {screen:.3f} nm")
print(f"cap relative permittivity: {k_cap:.1f}")
print(f"  charge exponent, formula: {cap_formula:.4f}")
print(f"  charge exponent, elements: {cap_slope:.4f}")
cap_rise = 100 * (capped.cap / fine.cap - 1)
print(f"  capacitance rise, cap beyond top and bottom face planes: {cap_rise:.1f} %")
print("done: every assertion held")
```

Running it gives:

```
wire width, height: 20, 40 nm
side gap, vertical gap: 20, 30 nm
wire voltage: 0.7 V; relative permittivity: 2.7
capacitance per length: 182.6 aF/um
  relative shift on halving the mesh step: -5.2e-05
  facing-plates estimate without corners: 127.5 aF/um
charge per length: 127.8 aC/um
field energy per length: 44.7 aJ/um
fitted charge exponent, 0.005 to 0.05 nm: -0.3332
a1 from arc of 8 nm: 0.09839 V/nm^(2/3)
a1 from arc of 2 nm: 0.09839 V/nm^(2/3)
a2: 1.135e-03 V/nm^(4/3)
a3: 2.671e-04 V/nm^2
surface field in MV/cm: side face, top face, leading term
  r =  0.01 nm: 3.048, 3.042, 3.044
  r =  0.10 nm: 1.421, 1.407, 1.413
  r =  1.00 nm: 0.676, 0.646, 0.656
  r =  5.00 nm: 0.433, 0.389, 0.384
side-gap plate field: 0.350 MV/cm
leading charge density at 1 nm: 0.1568 uC/cm2
charge/eps within 5 nm, elements: 0.5889 V
charge/eps within 5 nm, series: 0.5889 V
energy/eps within 5 nm, elements: 0.06525 V^2
energy/eps within 5 nm, series: 0.06525 V^2
charge share within 1 nm of the 4 edges: 14.76 %
perimeter share of those strips: 6.67 %
energy share within 1 nm of the 4 edges: 1.63 %
smallest cell made 100 times smaller:
  field nearest the edge grows by factor: 4.640
  cube root of 100: 4.642
  relative capacitance change: -2.0e-06
rounding length t: 2.0 nm
  peak-field factor: 1.0583
  leading-order peak field, constant-field rounding: 0.826 MV/cm
  second/first field term at r = t: 3.7 %
rough breakdown field: 5.0 MV/cm
  ideal field reaches it at r = 0.00226 nm
rough metal Fermi energy: 7.0 eV
  Thomas-Fermi screening length: 0.055 nm
cap relative permittivity: 5.0
  charge exponent, formula: -0.3860
  charge exponent, elements: -0.3858
  capacitance rise, cap beyond top and bottom face planes: 38.8 %
done: every assertion held
```
